**Critical electron density from a wave simulation**

The program examines the critical density $n_c=\omega^2/(4\pi)=\pi c^2/\lambda^2$ in Hartree atomic units, where $\omega$ is the angular frequency of the light, $\lambda$ its vacuum wavelength and $c$ the speed of light. It asserts that electron sheets with summed forces oscillate at $\sqrt{4\pi n}$ for electron density $n$, and that the SI expression gives the same critical density. It also solves Maxwell's equations and the electron motion in time, and asserts that the squared wave number, the reflected fraction and the cutoff agree with the formulas to within one percent of the squared vacuum wave number, of the incident power and of the critical density, respectively. Further assertions cover the effect of moving ions on the plasma oscillation and the estimate of the electron velocity in the laser field. The output gives a critical density of $9.92\times10^{18}\ \mathrm{cm^{-3}}$ at 10.6 micrometres, from the formula and from the simulation. The cutoffs simulated at 10.6 and 1.064 micrometres correspond to a wavelength exponent of $-2.000$. The model leaves out collisions, thermal motion and bound electrons.

## Program and output

```python
"""Critical electron density of a cold, collisionless plasma.

Result under test (Hartree atomic units):
    n_c = omega**2 / (4 pi) = pi c**2 / wavelength**2
omega: laser angular frequency; c: speed of light; n: free-electron density.
A wave propagates for n < n_c and is evanescent for n > n_c.
The tests use electron sheets with summed Coulomb forces, and a time-domain
solution of Maxwell's equations coupled to the electron velocity.
The magnetic field is scaled as in Gaussian units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp

BOHR = sc.physical_constants["Bohr radius"][0]
FIELD_AU = sc.physical_constants["atomic unit of electric field"][0]
HARTREE = sc.physical_constants["Hartree energy"][0]
TIME_AU = sc.hbar / HARTREE
C = 1.0 / sc.fine_structure
PER_CM3 = (100.0 * BOHR) ** -3       # one bohr^-3 expressed in cm^-3


def critical_density(wavelength):
    return np.pi * C**2 / wavelength**2


def sheet_frequency(density, time_step, steps):
    """Measure the oscillation frequency of electron sheets in an ion slab."""
    count, spacing = 40, 1000.0
    length = count * spacing
    rest = (np.arange(count) + 0.5) * spacing
    position = rest + 0.2 * length / np.pi * np.sin(np.pi * rest / length)
    velocity = np.zeros(count)

    def acceleration(x):
        signs = np.sign(x[:, None] - x[None, :])
        electron_field = -2 * np.pi * density * spacing * signs.sum(axis=1)
        ion_field = 2 * np.pi * density * (2 * x - length)
        return -(electron_field + ion_field)

    force = acceleration(position)
    middle = count // 2
    crossings = []
    old = position[middle] - rest[middle]
    for step in range(steps):
        velocity += 0.5 * time_step * force
        position += time_step * velocity
        force = acceleration(position)
        velocity += 0.5 * time_step * force
        new = position[middle] - rest[middle]
        if old * new < 0:
            crossings.append((step + old / (old - new)) * time_step)
        old = new
    return np.pi * (len(crossings) - 1) / (crossings[-1] - crossings[0])


def simulate_wave(wavelength, density):
    """Return k^2 inside the plasma and the reflected power fraction.

    Measurement ends before reflections from either grid end return.
    """
    cells = 100
    omega = 2 * np.pi * C / wavelength
    dx = wavelength / cells
    dt = 0.5 * dx / C
    per_period = 2 * cells
    nodes, edge = 30 * cells + 1, 15 * cells
    profile = np.zeros(nodes)
    profile[edge] = density / 2
    profile[edge + 1:] = density
    current_factor = 4 * np.pi * dt * profile[1:-1]
    electric = np.zeros(nodes)
    magnetic = np.zeros(nodes - 1)
    velocity = np.zeros(nodes)
    probes = np.array([edge - 150, edge - 125,
                       edge + 10, edge + 25, edge + 40])
    start, stop = 34 * per_period, 42 * per_period
    record = np.zeros((stop - start, len(probes)))
    for step in range(stop):
        if step >= start:
            record[step - start] = electric[probes]
        magnetic -= 0.5 * (electric[1:] - electric[:-1])
        velocity -= dt * electric
        electric[1:-1] += (current_factor * velocity[1:-1]
                           - 0.5 * (magnetic[1:] - magnetic[:-1]))
        periods = (step + 1) / per_period
        ramp = np.sin(0.5 * np.pi * min(periods / 10, 1.0)) ** 2
        electric[0] = ramp * np.sin(2 * np.pi * periods)
    sample = np.arange(stop - start)
    window = np.sin(np.pi * sample / len(sample)) ** 2
    phase = np.exp(2j * np.pi * (sample + start) / per_period)
    amplitude = (window * phase) @ record
    separation = 15 * dx
    cosine = (amplitude[2] + amplitude[4]) / (2 * amplitude[3])
    k_squared = ((np.arccos(complex(cosine)) / separation) ** 2).real
    k_vacuum = omega / C
    places = (probes[:2] - edge) * dx
    waves = np.column_stack([np.exp(1j * k_vacuum * places),
                             np.exp(-1j * k_vacuum * places)])
    forward, backward = np.linalg.solve(waves, amplitude[:2])
    return k_squared, abs(backward / forward) ** 2


lam_um, short_um, euv_nm = 10.6, 1.064, 13.5
lam = lam_um * 1e-6 / BOHR
lam_short = short_um * 1e-6 / BOHR
lam_euv = euv_nm * 1e-9 / BOHR
omega = 2 * np.pi * C / lam
n_c = critical_density(lam)
n_c_short = critical_density(lam_short)
n_c_euv = critical_density(lam_euv)

# Longitudinal oscillation from explicitly summed sheet forces.
sheet_density_cm3 = 1.0e19
sheet_density = sheet_density_cm3 / PER_CM3
measured_plasma = sheet_frequency(sheet_density, 2 * np.pi / omega / 400, 2400)
formula_plasma = np.sqrt(4 * np.pi * sheet_density)
assert abs(measured_plasma / formula_plasma - 1) < 1e-3

# The SI expression checks the atomic-unit formula and its conversion.
omega_si = 2 * np.pi * sc.c / (lam_um * 1e-6)
n_c_si_cm3 = sc.epsilon_0 * sc.m_e * omega_si**2 / sc.e**2 * 1e-6
assert abs(n_c * PER_CM3 / n_c_si_cm3 - 1) < 1e-7

# Time-domain waves: one percent covers grid error and residual transients.
measured_cutoffs = []
long_results = {}
for wavelength, scale in [(lam, 1e18), (lam_short, 1e20)]:
    chosen = np.array([2.0, 5.0, 15.0, 20.0])
    relative_k2 = []
    k0_squared = (2 * np.pi / wavelength) ** 2
    for number in chosen:
        density = number * scale / PER_CM3
        k2, reflected = simulate_wave(wavelength, density)
        expected_k2 = k0_squared - 4 * np.pi * density / C**2
        assert abs(k2 - expected_k2) / k0_squared < 0.01
        index = np.sqrt(complex(1 - density / critical_density(wavelength)))
        expected_r = abs((1 - index) / (1 + index)) ** 2
        assert abs(reflected - expected_r) < 0.01
        relative_k2.append(k2 / k0_squared)
        if wavelength == lam:
            long_results[number] = (k2, reflected, expected_r)
    slope, intercept = np.polyfit(chosen, relative_k2, 1)
    measured_cutoffs.append(-intercept / slope * scale)
assert abs(measured_cutoffs[0] / (n_c * PER_CM3) - 1) < 0.01
assert abs(measured_cutoffs[1] / (n_c_short * PER_CM3) - 1) < 0.01
exponent = (np.log(measured_cutoffs[1] / measured_cutoffs[0])
            / np.log(lam_short / lam))
assert abs(exponent + 2) < 0.01

low, high = 5e18 / PER_CM3, 2e19 / PER_CM3
index_low = np.sqrt(1 - low / n_c)
inside_um = lam_um / index_low
decay_um = C / np.sqrt(4 * np.pi * high - omega**2) * BOHR * 1e6
inside_measured = 2 * np.pi / np.sqrt(long_results[5.0][0]) * BOHR * 1e6
decay_measured = 1 / np.sqrt(-long_results[20.0][0]) * BOHR * 1e6
assert abs(inside_measured / inside_um - 1) < 0.02
assert abs(decay_measured / decay_um - 1) < 0.02

# Normal modes when singly charged ions with the proton mass can move.
mass_ratio = sc.m_e / sc.m_p
coupling = np.array([[1.0, -1.0], [-mass_ratio, mass_ratio]])
mode_factor = max(np.linalg.eigvals(coupling).real)
assert abs(mode_factor - (1 + mass_ratio)) < 1e-12

# Relativistic motion checks the weak-field estimate of quiver velocity.
intensity_w_cm2 = 1e10
field_si = np.sqrt(2 * intensity_w_cm2 * 1e4 / (sc.epsilon_0 * sc.c))
field_au = field_si / FIELD_AU
quiver = field_au / (omega * C)
intensity_au = intensity_w_cm2 * 1e4 * BOHR**2 * TIME_AU / HARTREE
phases = np.linspace(0, 2 * np.pi, 400, endpoint=False)
mean_flux = np.mean(C * (field_au * np.cos(phases)) ** 2 / (4 * np.pi))
assert abs(mean_flux / intensity_au - 1) < 1e-7
motion = solve_ivp(lambda angle, p: [-quiver * np.cos(angle)],
                   (0, 2 * np.pi), [0.0], rtol=1e-9, atol=1e-13,
                   t_eval=np.linspace(0, 2 * np.pi, 401))
speed = motion.y[0] / np.sqrt(1 + motion.y[0] ** 2)
assert abs(max(abs(speed)) / quiver - 1) < 1e-5

ion_charge = 10
euv_ratio = n_c / n_c_euv
euv_index_deficit = -np.expm1(0.5 * np.log1p(-euv_ratio))

print(f"Laser wavelength: {lam_um:.1f} micrometre")
print(f"Laser wavelength: {lam:.1f} bohr")
print(f"Speed of light: {C:.3f} atomic units")
print(f"Laser angular frequency: {omega:.6e} atomic units")
print(f"Critical density: {n_c:.4e} bohr^-3")
print(f"Conversion of 1 bohr^-3: {PER_CM3:.4e} cm^-3")
print(f"Critical density: {n_c * PER_CM3:.3e} cm^-3")
print(f"Critical density from SI form: {n_c_si_cm3:.3e} cm^-3")
print(f"Critical density from simulation: {measured_cutoffs[0]:.3e} cm^-3")
print(f"Comparison wavelength: {short_um:.3f} micrometre")
print(f"Comparison critical density: {n_c_short * PER_CM3:.3e} cm^-3")
print(f"Comparison from simulation: {measured_cutoffs[1]:.3e} cm^-3")
print(f"Measured wavelength exponent: {exponent:.3f} (no unit)")
print(f"Sheet-test density: {sheet_density_cm3:.1e} cm^-3")
print(f"Sheet frequency, measured: {measured_plasma:.5e} atomic units")
print(f"Sheet frequency, formula: {formula_plasma:.5e} atomic units")
print(f"Lower chosen density: {low * PER_CM3:.1e} cm^-3")
print(f"Lower density / critical: {low / n_c:.4f} (no unit)")
print(f"Refractive index there: {index_low:.4f} (no unit)")
print(f"Wavelength inside, formula: {inside_um:.2f} micrometre")
print(f"Wavelength inside, simulation: {inside_measured:.2f} micrometre")
print(f"Reflected fraction, formula: {long_results[5.0][2]:.4f} (no unit)")
print(f"Reflected fraction, simulation: {long_results[5.0][1]:.4f} (no unit)")
print(f"Higher chosen density: {high * PER_CM3:.1e} cm^-3")
print(f"Higher density / critical: {high / n_c:.4f} (no unit)")
print(f"Field decay length, formula: {decay_um:.3f} micrometre")
print(f"Field decay length, simulation: {decay_measured:.3f} micrometre")
print(f"Reflected fraction, formula: {long_results[20.0][2]:.4f} (no unit)")
print(f"Reflected fraction, simulation: {long_results[20.0][1]:.4f} (no unit)")
print(f"Chosen mean ion charge: {ion_charge} elementary charges")
print(f"Ion density at cutoff: {n_c * PER_CM3 / ion_charge:.3e} cm^-3")
print(f"Electron/proton mass ratio: {mass_ratio:.3e} (no unit)")
print(f"Chosen laser intensity: {intensity_w_cm2:.1e} W/cm^2")
print(f"Peak electric field: {field_au:.3e} atomic units")
print(f"Peak quiver velocity / c: {quiver:.3e} (no unit)")
print(f"EUV wavelength: {euv_nm:.1f} nanometre")
print(f"EUV critical density: {n_c_euv * PER_CM3:.3e} cm^-3")
print(f"Laser / EUV critical density: {euv_ratio:.3e} (no unit)")
print(f"EUV 1 - index at laser cutoff: {euv_index_deficit:.3e} (no unit)")
print("no test failed")
```

Output:

```
Laser wavelength: 10.6 micrometre
Laser wavelength: 200311.0 bohr
Speed of light: 137.036 atomic units
Laser angular frequency: 4.298429e-03 atomic units
Critical density: 1.4703e-06 bohr^-3
Conversion of 1 bohr^-3: 6.7483e+24 cm^-3
Critical density: 9.922e+18 cm^-3
Critical density from SI form: 9.922e+18 cm^-3
Critical density from simulation: 9.923e+18 cm^-3
Comparison wavelength: 1.064 micrometre
Comparison critical density: 9.848e+20 cm^-3
Comparison from simulation: 9.849e+20 cm^-3
Measured wavelength exponent: -2.000 (no unit)
Sheet-test density: 1.0e+19 cm^-3
Sheet frequency, measured: 4.31530e-03 atomic units
Sheet frequency, formula: 4.31526e-03 atomic units
Lower chosen density: 5.0e+18 cm^-3
Lower density / critical: 0.5039 (no unit)
Refractive index there: 0.7043 (no unit)
Wavelength inside, formula: 15.05 micrometre
Wavelength inside, simulation: 15.05 micrometre
Reflected fraction, formula: 0.0301 (no unit)
Reflected fraction, simulation: 0.0301 (no unit)
Higher chosen density: 2.0e+19 cm^-3
Higher density / critical: 2.0157 (no unit)
Field decay length, formula: 1.674 micrometre
Field decay length, simulation: 1.674 micrometre
Reflected fraction, formula: 1.0000 (no unit)
Reflected fraction, simulation: 1.0000 (no unit)
Chosen mean ion charge: 10 elementary charges
Ion density at cutoff: 9.922e+17 cm^-3
Electron/proton mass ratio: 5.446e-04 (no unit)
Chosen laser intensity: 1.0e+10 W/cm^2
Peak electric field: 5.338e-04 atomic units
Peak quiver velocity / c: 9.062e-04 (no unit)
EUV wavelength: 13.5 nanometre
EUV critical density: 6.117e+24 cm^-3
Laser / EUV critical density: 1.622e-06 (no unit)
EUV 1 - index at laser cutoff: 8.110e-07 (no unit)
no test failed
```
